**Fermi and Bose Matsubara sums on both sides of zero time**

The program tests that $\beta^{-1}\sum_n e^{i\omega_n\tau}/(i\omega_n-e)$ equals $f(e)e^{e\tau}$ for $0<\tau<\beta$ and $[f(e)-1]e^{e\tau}$ for $-\beta<\tau<0$. Here $e$ is a level energy measured from the chemical potential, $\beta=1/(k_BT)$, $\omega_n=(2n+1)\pi/\beta$, and $f$ is the Fermi function. It asserts agreement between direct sums and these formulas within a truncation bound, and between finite circle integrals and the enclosed residues. Further assertions cover the sine-integral law for a finite cutoff, time-ordered traces for two coupled sites, a boson mode, a semicircular band, a double pole and a particle-hole sum. For $e=0.02$ hartree and $k_BT=0.01$ hartree, the output shows the sums approaching $f=0.1192$ from positive $\tau$ and $f-1=-0.8808$ from negative $\tau$. The cutoff study shows both sides starting near $f-1/2$ and separating once the summed frequencies reach about $1/|\tau|$. The double-pole sums at $\tau/\beta=0.001$, $0$ and $-0.001$ are $-10.51$, $-10.50$ and $-10.39$ hartree$^{-1}$, each matching the residue formula, whose two branches share the limit $f'(e)$ at $\tau=0$.

## Check in Python

```python
"""
Result under test (energies from the chemical potential, beta = 1/(kB T)):
  (1/beta) sum_n exp(i w_n tau)/(i w_n - e) = f(e) exp(e tau),      0 < tau < beta
                                            = (f(e)-1) exp(e tau), -beta < tau < 0
with w_n = (2n+1) pi/beta and f(e) = 1/(exp(beta e)+1).  For Bose frequencies
2 pi n/beta the prefactors are -n(e) and -(1+n(e)), n(e) = 1/(exp(beta e)-1).
The limits tau -> 0+ and tau -> 0- thus select f or f-1.
Sums are taken directly, without tail corrections.  Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import sici

temperature = 0.01
beta = 1.0 / temperature
level = 0.02
N_LARGE = 1_000_000


def fermi(z):
    """Fermi function for real or complex argument, free of overflow."""
    z = np.asarray(z)
    right = z.real > 0
    t = np.exp(beta * np.where(right, -z, z))
    return np.where(right, t, 1.0) / (1.0 + t)


def bose(z):
    return 1.0 / np.expm1(beta * z)


def frequency_sum(h, tau, cutoff, statistics="fermi"):
    """(1/beta) sum of h(i w) exp(i w tau) with a symmetric cutoff."""
    if statistics == "fermi":
        w = (2 * np.arange(-cutoff, cutoff) + 1) * np.pi / beta
    else:
        w = 2 * np.arange(-cutoff, cutoff + 1) * np.pi / beta
    return np.sum(h(1j * w) * np.exp(1j * w * tau)) / beta


def truncation_bound(tau, cutoff):
    """Dirichlet bound on the omitted tail of a summand falling as 1/w;
    the one per cent margin covers the much smaller 1/w**2 part."""
    return 1.01 / (np.pi * cutoff * np.sin(np.pi * abs(tau) / beta))


def one_level(z):
    return 1.0 / (z - level)


f_level = float(fermi(level))
kelvin = physical_constants["hartree-kelvin relationship"][0]
ev = physical_constants["Hartree energy in eV"][0]
print(f"level e = {level:.3f} hartree = {level*ev:.4f} eV")
print(f"kB T = {temperature:.3f} hartree, T = {temperature*kelvin:.1f} K")
print(f"beta = {beta:.1f} 1/hartree, beta*e = {beta*level:.2f}")
print(f"f(e) = {f_level:.6f}, f(e)-1 = {f_level-1:.6f}, f(e)-1/2 = {f_level-0.5:.6f}")

# Residues of the weight functions, from small circles around the poles
unit_circle = np.exp(2j * np.pi * np.arange(200) / 200)
step = 0.5 / beta * unit_circle
for n in (-2, 0, 3):
    res_f = np.mean(fermi(1j * (2*n + 1) * np.pi / beta + step) * step)
    res_b = np.mean(bose(2j * n * np.pi / beta + step) * step)
    assert abs(res_f + 1 / beta) < 1e-12
    assert abs(res_b - 1 / beta) < 1e-12
print(f"residue at a pole: Fermi {res_f.real:.6f}, Bose {res_b.real:.6f} hartree")

# Direct sums on both sides of tau = 0
print(f"direct sums, {2*N_LARGE} frequencies: tau/beta, sum, formula, tail bound")
for ratio in (0.1, 0.01, 0.001, -0.001, -0.01, -0.1):
    tau = ratio * beta
    value = frequency_sum(one_level, tau, N_LARGE)
    weight = f_level if tau > 0 else f_level - 1
    formula = weight * np.exp(level * tau)
    bound = truncation_bound(tau, N_LARGE)
    assert abs(value - formula) < bound
    print(f"  {ratio:+.3f}  {value.real:+.6f}  {formula:+.6f}  {bound:.1e}")

# Uniform bound on the weight along circles that pass between the poles
bound_C = 1 / (1 - np.exp(-1))
largest = 0.0
for N in (1, 2, 5, 20, 100):
    angles = np.linspace(0, 2 * np.pi, 20001)
    for radius, sign in ((2*N*np.pi, 1), ((2*N + 1)*np.pi, -1)):
        w = radius * np.exp(1j * angles)
        damped = np.exp(-abs(w.real) + 1j * w.imag)
        largest = max(largest, np.max(1 / abs(1 + sign * damped)))
assert largest <= bound_C
print(f"largest weight factor on circles = {largest:.4f}, bound C = {bound_C:.4f}")


def circle_integral(weight, tau, N):
    """Integral of weight(z) exp(z tau)/(z-e) dz/(2 pi i) on |z| = 2 pi N/beta."""
    points = 100 * N
    z = 2*np.pi*N/beta * np.exp(2j*np.pi*(np.arange(points) + 0.5)/points)
    return np.mean(weight(z) * np.exp(z * tau) * one_level(z) * z)


def fermi_minus_one(z):
    return -fermi(-np.asarray(z))


print("circle integrals: weight, tau/beta, N, integral, limit for large N")
cases = [("f", 0.1, 20), ("f", 0.1, 200), ("f-1", -0.1, 20), ("f-1", -0.1, 200),
         ("f", 0.0, 20), ("f", 0.0, 200), ("f", -0.1, 20)]
for name, ratio, N in cases:
    tau = ratio * beta
    weight = fermi if name == "f" else fermi_minus_one
    integral = circle_integral(weight, tau, N)
    partial = frequency_sum(one_level, tau, N)
    enclosed = float(weight(level)) * np.exp(level * tau) - partial
    assert abs(integral - enclosed) < 1e-8
    if ratio == 0:
        limit = 0.5
        allowed = 1.05 * beta * level / (2 * np.pi**2 * N)
    else:
        limit = np.exp(level * tau) if (name == "f" and tau < 0) else 0.0
        allowed = truncation_bound(tau, N)
    assert abs(integral - limit) < allowed
    if limit == 0.0:
        arc_bound = bound_C / (abs(tau) * (2*np.pi*N/beta - level))
        assert abs(integral) < arc_bound
    print(f"  {name:3s} {ratio:+.1f} {N:4d}  {integral.real:+.6f}  {limit:.6f}")

# Order of limits: finite cutoff N against small tau
small = 1e-4 * beta
print("cutoff study at |tau|/beta = 0.0001: N, sum(+tau), Si law, sum(-tau), Si law")
for N in (100, 1000, 5000, 10000, 100000, 1000000):
    row = []
    for tau in (small, -small):
        value = frequency_sum(one_level, tau, N)
        law = f_level - 0.5 + sici(2 * np.pi * N * tau / beta)[0] / np.pi
        # omitted 1/w**2 tail plus corrections of first order in e*tau
        allowed = 1.05*beta*level/(2*np.pi**2*N) + 2*level*small
        assert abs(value - law) < allowed
        row += [value.real, law]
    print(f"  {N:7d} " + " ".join(f"{x:+.5f}" for x in row))

# Two-site Fock space: time-ordered traces from the definition of G
e1, e2, hop = 0.02, -0.01, 0.01
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
c1 = np.kron(lower, np.eye(2))
c2 = np.kron(np.diag([1.0, -1.0]), lower)
K = e1*c1.T@c1 + e2*c2.T@c2 + hop*(c1.T@c2 + c2.T@c1)
rho = expm(-beta * K)
rho /= np.trace(rho)


def site_green(z):
    return 1.0 / (z - e1 - hop**2 / (z - e2))


occupation = np.trace(rho @ c1.T @ c1)
emptiness = np.trace(rho @ c1 @ c1.T)
assert abs(occupation + emptiness - 1) < 1e-12
print(f"two sites: e1 = {e1}, e2 = {e2}, hopping = {hop} hartree")
print(f"  traces <c1+ c1> = {occupation:.6f}, <c1 c1+> = {emptiness:.6f}")
for ratio in (-0.01, 0.01):
    time = ratio * beta
    c_time = expm(time * K) @ c1 @ expm(-time * K)
    if time > 0:
        trace = -np.trace(rho @ c_time @ c1.T)
    else:
        trace = np.trace(rho @ c1.T @ c_time)
    value = frequency_sum(site_green, -time, N_LARGE)
    assert abs(value - trace) < truncation_bound(time, N_LARGE)
    print(f"  G(time = {ratio:+.2f} beta): trace {trace:+.6f}, sum {value.real:+.6f}")
h_eigs, h_vecs = np.linalg.eigh(np.array([[e1, hop], [hop, e2]]))
assert abs(np.sum(h_vecs[0]**2 * fermi(h_eigs)) - occupation) < 1e-12

# Boson mode, with the occupation from an explicit sum over number states
quanta = np.arange(400)
boltzmann = np.exp(-beta * level * quanta)
mean_number = np.sum(quanta * boltzmann) / np.sum(boltzmann)
assert abs(mean_number - bose(level)) < 1e-12
print(f"boson mode at e: n(e) = {mean_number:.6f}, 1+n(e) = {1+mean_number:.6f}")
for ratio in (0.01, -0.01):
    tau = ratio * beta
    value = frequency_sum(one_level, tau, N_LARGE, "bose")
    formula = -(mean_number + (tau < 0)) * np.exp(level * tau)
    assert abs(value - formula) < truncation_bound(tau, N_LARGE)
    print(f"  tau/beta {ratio:+.2f}: sum {value.real:+.6f}, formula {formula:+.6f}")

# Branch cut: semicircular band, closed-form G against a spectral integral
center, half_width = 0.02, 0.05


def band_green(z):
    x = z - center
    return 2.0 / (x + np.sqrt(x - half_width) * np.sqrt(x + half_width))


def band_integral(tau, shift):
    def integrand(x):
        density = 2*np.sqrt(half_width**2 - x**2)/(np.pi*half_width**2)
        return density*(float(fermi(center + x)) - shift)*np.exp((center + x)*tau)
    return quad(integrand, -half_width, half_width, epsabs=1e-11)[0]


print(f"band: center {center}, half-width {half_width} hartree, "
      f"filling {band_integral(0.0, 0):.6f}")
for ratio in (0.01, -0.01):
    tau = ratio * beta
    value = frequency_sum(band_green, tau, N_LARGE)
    formula = band_integral(tau, 0 if tau > 0 else 1)
    assert abs(value - formula) < truncation_bound(tau, N_LARGE)
    print(f"  tau/beta {ratio:+.2f}: sum {value.real:+.6f}, integral {formula:+.6f}")

# Summands falling as 1/w**2: no jump at tau = 0.
# The double-pole residue is the derivative of weight(z) exp(z tau) at z = e.
square_tail = 2 * beta / (2 * np.pi**2 * N_LARGE)
slope = -beta * f_level * (1 - f_level)
print(f"double pole: f'(e) = {slope:.5f} 1/hartree")
for ratio in (0.001, 0.0, -0.001):
    tau = ratio * beta
    value = frequency_sum(lambda z: one_level(z)**2, tau, N_LARGE)
    expected = (slope + tau * (f_level - (tau < 0))) * np.exp(level * tau)
    assert abs(value - expected) < square_tail
    print(f"  tau/beta {ratio:+.3f}: sum {value.real:.5f}, "
          f"formula {expected:.5f} 1/hartree")
nu = 2 * np.pi / beta
pair_sum = frequency_sum(lambda z: 1/((z - e1)*(z + 1j*nu - e2)), 0.0, N_LARGE)
pair_formula = (float(fermi(e1)) - float(fermi(e2))) / (1j*nu + e1 - e2)
assert abs(pair_sum - pair_formula) < square_tail
print(f"particle-hole: a = {e1}, b = {e2}, nu_1 = {nu:.6f} hartree")
print(f"  sum {pair_sum:.5f}, formula {pair_formula:.5f} 1/hartree")

print("finished without a failed check")
```

Output:

```
level e = 0.020 hartree = 0.5442 eV
kB T = 0.010 hartree, T = 3157.8 K
beta = 100.0 1/hartree, beta*e = 2.00
f(e) = 0.119203, f(e)-1 = -0.880797, f(e)-1/2 = -0.380797
residue at a pole: Fermi -0.010000, Bose 0.010000 hartree
direct sums, 2000000 frequencies: tau/beta, sum, formula, tail bound
  +0.100  +0.145594  +0.145595  1.0e-06
  +0.010  +0.121606  +0.121611  1.0e-05
  +0.001  +0.119391  +0.119442  1.0e-04
  -0.001  -0.878987  -0.879037  1.0e-04
  -0.010  -0.863351  -0.863356  1.0e-05
  -0.100  -0.721135  -0.721136  1.0e-06
largest weight factor on circles = 1.0053, bound C = 1.5820
circle integrals: weight, tau/beta, N, integral, limit for large N
  f   +0.1   20  +0.025387  0.000000
  f   +0.1  200  +0.002575  0.000000
  f-1 -0.1   20  -0.025504  0.000000
  f-1 -0.1  200  -0.002575  0.000000
  f   +0.0   20  +0.494935  0.500000
  f   +0.0  200  +0.499493  0.500000
  f   -0.1   20  +0.793226  0.818731
cutoff study at |tau|/beta = 0.0001: N, sum(+tau), Si law, sum(-tau), Si law
      100 -0.35986 -0.36080 -0.39970 -0.40079
     1000 -0.18509 -0.18513 -0.57626 -0.57646
     5000 +0.20871 +0.20869 -0.97011 -0.97029
    10000 +0.07064 +0.07061 -0.83203 -0.83221
   100000 +0.11416 +0.11414 -0.87556 -0.87573
  1000000 +0.11872 +0.11870 -0.88011 -0.88029
two sites: e1 = 0.02, e2 = -0.01, hopping = 0.01 hartree
  traces <c1+ c1> = 0.149290, <c1 c1+> = 0.850710
  G(time = -0.01 beta): trace +0.150375, sum +0.150370
  G(time = +0.01 beta): trace -0.831988, sum -0.831983
boson mode at e: n(e) = 0.156518, 1+n(e) = 1.156518
  tau/beta +0.01: sum -0.159685, formula -0.159680
  tau/beta -0.01: sum -1.133612, formula -1.133617
band: center 0.02, half-width 0.05 hartree, filling 0.273502
  tau/beta +0.01: sum +0.271934, integral +0.271939
  tau/beta -0.01: sum -0.705368, integral -0.705373
double pole: f'(e) = -10.49936 1/hartree
  tau/beta +0.001: sum -10.50843, formula -10.50843 1/hartree
  tau/beta +0.000: sum -10.49935, formula -10.49936 1/hartree
  tau/beta -0.001: sum -10.39048, formula -10.39048 1/hartree
particle-hole: a = 0.02, b = -0.01, nu_1 = 0.062832 hartree
  sum -3.78635+7.93013j, formula -3.78636+7.93013j 1/hartree
finished without a failed check
```
